\section*{Zero-Phonon Weight of Displaced Equal-Frequency Wells at Zero Temperature}

\section{A small displacement and a very weak line}

Let a defect in GaN change its electronic state, and let each of its four gallium neighbours move by 0.009~nm as a result. If this motion belongs to a vibration of quantum 40~meV, the optical transition that creates no phonon carries a fraction of about $2\times10^{-5}$ of the total line strength at zero temperature. The displacement is small beside a bond length, but the relevant scale is the width of the vibrational ground state, and the weight falls exponentially with the square of the ratio of the two.

Let $x_i$ be the displacement of atom $i$ with mass $m_i$ along a chosen collective motion. The mass-weighted coordinate $Q$ is defined by $Q^2=\sum_i m_i x_i^2$, so that the kinetic energy is $\dot Q^2/2$. Four gallium atoms of mass 69.72~amu, moving equally and carrying the whole displacement, give
\begin{equation}
\Delta=\sqrt{4\times69.72}\times0.00898
=0.150\ \mathrm{amu}^{1/2}\,\mathrm{nm}.
\end{equation}
Here $\Delta$ is the distance between the minima of the two wells. With the lower minimum at the origin, the vibrational Hamiltonians, apart from the electronic energy difference, are
\begin{align}
H_l&=-\frac{\hbar^2}{2}\frac{d^2}{dQ^2}+\frac{\omega^2Q^2}{2},\\
H_u&=-\frac{\hbar^2}{2}\frac{d^2}{dQ^2}
+\frac{\omega^2(Q-\Delta)^2}{2}.
\end{align}
The labels $l$ and $u$ denote the lower and upper electronic states.

\section{What the weight measures}

Consider emission. Each state is taken as an electronic state times a vibrational state (Born--Oppenheimer form), and both electronic states are nondegenerate. The defect is assumed to relax within the upper well before it emits, so at zero temperature it starts in $|0_u\rangle$. If the transition dipole $\mu$ does not depend on $Q$ (Condon approximation), the squared dipole element to level $n$ of the lower well is
\begin{equation}
|\mu|^2P_n,\qquad P_n=|\langle n_l|0_u\rangle|^2 .
\end{equation}
The lower-well states are complete, hence
\begin{equation}
\sum_nP_n=\langle0_u|\Big(\sum_n|n_l\rangle\langle n_l|\Big)|0_u\rangle=1 .
\end{equation}
The zero-phonon share of the line strength is therefore $W_0=P_0$.

This is not yet the share of emitted photons. Spontaneous emission has a further factor $E_n^3$, where $E_n=E_0-n\hbar\omega$ is the photon energy and $E_0$ the zero-phonon energy. With the refractive index held constant, the photon share is
\begin{equation}
W_{\rm ph}=\frac{E_0^3P_0}{\sum_nE_n^3P_n}. \label{photon}
\end{equation}
Absorption from $|0_l\rangle$ involves the same overlaps with $\Delta$ replaced by $-\Delta$, which does not alter the result below.

\section{The ground-state overlap}

Try $\chi_l(Q)=C\exp[-Q^2/(2\ell^2)]$ in the lower well. Two derivatives give $\chi_l''=(Q^2/\ell^4-1/\ell^2)\chi_l$, so
\begin{equation}
H_l\chi_l=\left[\frac{\hbar^2}{2\ell^2}
+\frac{Q^2}{2}\left(\omega^2-\frac{\hbar^2}{\ell^4}\right)\right]\chi_l .
\end{equation}
The $Q^2$ term vanishes for $\ell^2=\hbar/\omega$, and the energy is then $\hbar\omega/2$. The function has no node, so it is the ground state. Normalization, $C^2\sqrt{\pi}\,\ell=1$, gives $C=(\pi\ell^2)^{-1/4}$. The upper ground state $\chi_u$ is the same function centred at $\Delta$.

The overlap contains the sum of two squares, which is rearranged as
\begin{align}
Q^2+(Q-\Delta)^2&=2Q^2-2Q\Delta+\Delta^2\nonumber\\
&=2\left(Q-\frac{\Delta}{2}\right)^2+\frac{\Delta^2}{2}.
\end{align}
Dividing by $2\ell^2$ and integrating,
\begin{align}
\langle0_l|0_u\rangle
&=\frac{e^{-\Delta^2/(4\ell^2)}}{\sqrt{\pi}\,\ell}
\int_{-\infty}^{\infty}e^{-(Q-\Delta/2)^2/\ell^2}\,dQ\nonumber\\
&=e^{-\Delta^2/(4\ell^2)},
\end{align}
because the integral equals $\sqrt{\pi}\,\ell$. Squaring doubles the exponent:
\begin{equation}
\boxed{W_0=e^{-S},\qquad
S=\frac{\Delta^2}{2\ell^2}=\frac{\omega\Delta^2}{2\hbar}.}
\label{main}
\end{equation}
The number $S$ is the Huang--Rhys factor.

For computation, let $\varepsilon=\hbar\omega$ and $\kappa=\hbar^2/(\mathrm{amu\,nm^2})=0.04180$~meV. With $\Delta$ as a number in $\mathrm{amu}^{1/2}$~nm,
\begin{equation}
S=\frac{\varepsilon\Delta^2}{2\kappa}
=\frac{40\times0.150^2}{2\times0.04180}=10.77 .
\end{equation}
The oscillator length is $\ell=\sqrt{\kappa/\varepsilon}=0.0323\ \mathrm{amu}^{1/2}$~nm, so the minima lie 4.6 oscillator lengths apart. The overlap is $4.6\times10^{-3}$ and its square is $W_0=2.11\times10^{-5}$.

\section{Phonon number and the rest of the spectrum}

The mean energy left in the lower well shows what $S$ means. Put $Q=\Delta+y$. Then
\begin{equation}
H_l=H_u+\omega^2\Delta\,y+\frac{\omega^2\Delta^2}{2}.
\end{equation}
In $|0_u\rangle$ the mean of $y$ is zero by symmetry, and $H_u$ gives $\hbar\omega/2$. The mean energy above the lower ground level is thus
\begin{equation}
E_{\rm rel}=\frac{\omega^2\Delta^2}{2}=S\hbar\omega .
\end{equation}
Each phonon has energy $\hbar\omega$, so $S$ is the mean number of phonons created. In the example $E_{\rm rel}=431$~meV. With $E_0=2.60$~eV, the strength-weighted mean photon energy is $2.60-0.431=2.17$~eV.

The distribution about this mean gives a second derivation of the weight. The lowering operator of the lower well is
\begin{equation}
a=\frac{1}{\sqrt2}\left(\frac{Q}{\ell}+\ell\frac{d}{dQ}\right).
\end{equation}
Since $\ell\,d\chi_u/dQ=-(Q-\Delta)\chi_u/\ell$, the terms in $Q$ cancel and
\begin{equation}
a|0_u\rangle=\alpha|0_u\rangle,\qquad
\alpha=\frac{\Delta}{\sqrt2\,\ell},\qquad \alpha^2=S .
\end{equation}
Let $c_n=\langle n_l|0_u\rangle$. Projecting on $\langle n_l|$ and using $\langle n_l|a=\sqrt{n+1}\,\langle(n+1)_l|$ gives $\sqrt{n+1}\,c_{n+1}=\alpha c_n$. Repetition yields $c_n=\alpha^nc_0/\sqrt{n!}$, so $P_n=P_0S^n/n!$. The sum over $n$ is $P_0e^S=1$, and
\begin{equation}
P_n=e^{-S}\frac{S^n}{n!}. \label{poisson}
\end{equation}

For $S\ll1$, $W_0\simeq1-S$, and almost all the remainder is in the one-phonon line. For large $S$, the ratio $P_{n+1}/P_n=S/(n+1)$ places the maximum near $n=S$. Here it is at $n=10$, with $P_{10}=0.122$, while $P_1=2.3\times10^{-4}$. In code, $\ln P_n=-S+n\ln S-\ln n!$ avoids overflow of the separate factors.

Equation~(\ref{photon}), summed to $n=40$ with these weights, gives $W_{\rm ph}=1.70\,W_0=3.6\times10^{-5}$, or about one photon in 28\,000. Taking $-\ln W_{\rm ph}$ for $S$ would give 10.2 instead of 10.8. With a constant dipole, a measured photon-count spectrum is therefore divided by $E^3$ before its areas are used in Eq.~(\ref{main}); a power spectrum needs $E^4$. If the momentum matrix element is held constant instead of the dipole, the factor is $E$ and the ratio 1.70 becomes 1.20.

\section{Several modes}

Let $\mathbf Q$ be a vector of mass-weighted coordinates and let both wells have the same Hessian $K$. An orthogonal matrix $U$ diagonalizes it, $U^{T}KU=\mathrm{diag}(\omega_k^2)$, and leaves the kinetic energy a sum of squares. In the coordinates $U^T\mathbf Q$ the ground states are products, the overlaps multiply, and the exponents add:
\begin{equation}
S=\sum_k\frac{\omega_k\Delta_k^2}{2\hbar}
=\frac{\boldsymbol\Delta^TK^{1/2}\boldsymbol\Delta}{2\hbar},
\qquad \Delta_k=(U^T\boldsymbol\Delta)_k .
\end{equation}
The matrix square root matters when the Hessian has off-diagonal elements. A small reference case, with $\hbar=1$, is
\begin{equation}
K=\begin{pmatrix}1&0.4\\0.4&2\end{pmatrix},\qquad
\boldsymbol\Delta=\begin{pmatrix}1\\-0.7\end{pmatrix},\qquad S=0.7199 .
\end{equation}

A single effective mode can be defined to keep both the total displacement and the relaxation energy: $\Delta^2=\sum_k\Delta_k^2$ and $\omega_{\rm eff}^2\Delta^2=\sum_k\omega_k^2\Delta_k^2$. The Cauchy--Schwarz inequality then gives
\begin{equation}
\sum_k\omega_k\Delta_k^2\le
\Big(\sum_k\omega_k^2\Delta_k^2\Big)^{1/2}
\Big(\sum_k\Delta_k^2\Big)^{1/2}=\omega_{\rm eff}\Delta^2 .
\end{equation}
This effective mode cannot underestimate $S$. To size the error, replace the 40~meV mode by modes at 25 and 70~meV. Keeping the relaxation energy fixes the soft mode's share of $\Delta^2$ at
\begin{equation}
f=\frac{70^2-40^2}{70^2-25^2}=0.772 .
\end{equation}
The two factors are 5.19 and 4.30, their sum is 9.49, and the zero-phonon weight is 3.6 times the one-mode value.

\section{Unequal frequencies and anharmonic wells}

If the frequencies are $\omega_l$ and $\omega_u$, write $A=\omega_l/\hbar$ and $B=\omega_u/\hbar$. The square is completed as
\begin{equation}
AQ^2+B(Q-\Delta)^2=(A+B)\left(Q-\frac{B\Delta}{A+B}\right)^2
+\frac{AB\Delta^2}{A+B}.
\end{equation}
The normalization constants multiply to $(AB)^{1/4}/\sqrt\pi$, and the Gaussian integral is $\sqrt{2\pi/(A+B)}$. After squaring,
\begin{equation}
W_0=\frac{2\sqrt{\omega_l\omega_u}}{\omega_l+\omega_u}
\exp\left[-\frac{\omega_l\omega_u\Delta^2}
{\hbar(\omega_l+\omega_u)}\right].
\end{equation}
Equal frequencies restore Eq.~(\ref{main}). Lowering the upper quantum to 36~meV, with $\Delta$ and the lower quantum fixed, raises the weight by a factor 1.76. Nearly all of this comes from the exponent, since the prefactor is 0.999.

For anharmonicity, replace the lower well by a Morse well of the same curvature at its minimum,
\begin{equation}
V=D(1-e^{-\beta Q})^2,\qquad \beta=\frac{\omega}{\sqrt{2D}} .
\end{equation}
Its cubic term is $-\omega^2\beta Q^3/2$. Write the perturbed ground state as $(1+g)\chi_l$. To first order in $\beta$ the energy does not change, because the cubic term is odd, and the Schr\"odinger equation reduces to
\begin{equation}
-g''+\frac{2Q}{\ell^2}g'=\frac{\beta Q^3}{\ell^4},
\qquad g=\beta\left(\frac{Q^3}{6\ell^2}+\frac{Q}{2}\right),
\end{equation}
as substitution confirms. The relative change of the overlap is the mean of $g$ over the normalized product $\chi_l\chi_u$, a Gaussian centred at $\Delta/2$ with variance $\ell^2/2$. There $\langle Q^3\rangle=\Delta^3/8+3\Delta\ell^2/4$, so
\begin{equation}
\langle g\rangle=\beta\Delta\left(\frac{S}{24}+\frac38\right),\qquad
\beta\Delta=\pm\sqrt{\frac{E_{\rm rel}}{D}} .
\end{equation}
The upper sign applies when the upper minimum lies on the soft side of the Morse well. For $D=5$~eV, $\langle g\rangle=\pm0.24$, and exponentiating the first-order change gives weight factors $e^{\pm0.48}=1.6$ and 0.62. Diagonalizing the two Hamiltonians in a sinc basis of 221 points over $|Q|\le0.55\ \mathrm{amu}^{1/2}$~nm gives 1.64 and 0.62.

\section{Finite temperature}

Two different definitions of the line separate at finite temperature. For one mode with the same frequency in both wells, every transition $m\to m$ has the zero-phonon energy; with unequal frequencies it is shifted by $m\hbar(\omega_u-\omega_l)$. Equal frequencies are assumed here. Let $b$ be the lowering operator of the upper well, so that $a=b+\alpha$, and define $D(z)=\exp(zb^\dagger-z^*b)$. Since $D^\dagger(\alpha)bD(\alpha)=b+\alpha$, the lower levels are $|n_l\rangle=D^\dagger(\alpha)|n_u\rangle$, and the overlaps are $\langle n_u|D(\alpha)|m_u\rangle$.

Let $p_m=(1-r)r^m$ with $r=e^{-\hbar\omega/k_BT}$, and let $N=r/(1-r)$ be the mean occupation. The generating function of the phonon change $n-m$ is
\begin{align}
G(\theta)&=\sum_{m,n}p_m
|\langle n_u|D(\alpha)|m_u\rangle|^2e^{i\theta(n-m)}\nonumber\\
&=\langle D(-\alpha)D(\alpha e^{i\theta})\rangle_T\nonumber\\
&=e^{iS\sin\theta}\langle D(\alpha e^{i\theta}-\alpha)\rangle_T .
\end{align}
The second line uses the completeness of the states $|n_u\rangle$ and $e^{i\theta b^\dagger b}\,b^\dagger e^{-i\theta b^\dagger b}=e^{i\theta}b^\dagger$. The last line uses $D(z)D(w)=D(z+w)e^{(zw^*-z^*w)/2}$. For the thermal mean, put $D(z)=e^{-|z|^2/2}e^{zb^\dagger}e^{-z^*b}$ and
\begin{equation}
\langle b^{\dagger k}b^k\rangle_T
=(1-r)\sum_{m\ge k}r^m\frac{m!}{(m-k)!}=k!N^k .
\end{equation}
Terms with unequal powers vanish, so
\begin{equation}
\langle D(z)\rangle_T=e^{-|z|^2/2}\sum_k\frac{(-|z|^2N)^k}{k!}
=e^{-|z|^2(N+1/2)} .
\end{equation}
With $|\alpha e^{i\theta}-\alpha|^2=2S(1-\cos\theta)$, the average of $G$ over $\theta$ selects $n=m$:
\begin{equation}
W_1(T)=e^{-S(2N+1)}\int_0^{2\pi}\frac{d\theta}{2\pi}\,
e^{S(2N+1)\cos\theta+iS\sin\theta}.
\end{equation}
For $N>0$, set $R=2S\sqrt{N(N+1)}$, $S(2N+1)=R\cosh\eta$ and $S=R\sinh\eta$. The exponent is $R\cos(\theta-i\eta)$. It is periodic and analytic, so the contour can be shifted by $i\eta$, and
\begin{equation}
W_1(T)=e^{-S(2N+1)}I_0(R),
\end{equation}
where $I_0$ is the modified Bessel function.

Now divide $S$ equally among $M$ modes of nearly equal frequency and require that no mode change its occupation. The Bessel factor becomes $[I_0(R/M)]^M\simeq e^{R^2/(4M)}$ for $R/M\ll1$. It approaches one only when $M\gg R^2/4$, and in that limit
\begin{equation}
W_\infty(T)=e^{-S(2N+1)} .
\end{equation}
For a wider spread of frequencies the exponent becomes $-\sum_kS_k(2N_k+1)$, where $N_k$ is the mean occupation of mode $k$, provided that the coupling is divided among so many modes that $\sum_kS_k^2N_k(N_k+1)\ll1$. The product of the Bessel factors is then close to one. If the mode frequencies are incommensurate, exchanges of quanta between modes miss the exact line energy and count as sideband, although they can fall close to the line when the frequencies are close.

For quanta near 40~meV at 77~K, $N=0.0024$, and $W_1$ and $W_\infty$ are 1.235 and 0.949 times $W_0$. At 300~K, $N=0.270$, and the factors are 102 and 0.0030. The one-mode line grows because hot $m\to m$ transitions coincide with it; the sharp many-mode line nearly disappears. At 300~K, $R^2/4\approx40$, so this limit needs far more than 40 modes; five modes still give about $1.25\,W_0$. The weight lost from the sharp line moves into a sideband around $E_0$ whose width is set by the spread of frequencies: for a Gaussian spread of 5~meV, the weight within 20~meV of $E_0$ is still about $10^2\,W_0$. At coupling as strong as this, the one-mode weight $W_1$ therefore cannot stand for a narrow room-temperature line in a crystal with a spread of phonon frequencies. For $R\ll1$ the Bessel factor is close to one, and the two weights nearly agree.

\section{Use for a deep acceptor in GaN}

The inputs are rough values in the regime of the broad yellow emission of GaN, near 2.2~eV, which has been attributed to carbon on a nitrogen site. They were chosen for that regime, so the mean energy of 2.17~eV is not an independent prediction. The real phonon spectrum breaks the one-mode assumption, which moved the weight by a factor 3.6 in the two-mode case above; at room temperature the weight of the sharp line differs far more between the one-mode and many-mode limits, although the two-mode case changes it only from 102 to 38 times $W_0$. The model also treats both electronic states as bound. If the electron comes from the conduction band instead, its thermal energy, of order $k_BT=26$~meV at 300~K, broadens the zero-phonon feature to a width comparable with the phonon quantum, and the room-temperature weights above no longer describe a sharp line. In implanted material, residual damage can also vary the local displacement. With $\omega$ fixed, $S\propto\Delta^2$, so a 5\% increase in $\Delta$ multiplies $W_0$ by $e^{-0.1025S}=0.33$, and a 5\% decrease multiplies it by $e^{0.0975S}=2.9$. A 10\% error in $\Delta$ already changes the weight by a factor of 8 to 10. A weight computed for such a centre is therefore at best an order-of-magnitude estimate unless displacements and modes are known more closely than this.

The Condon approximation is less critical for a modest variation of the dipole. Let $\mu(Q)=\mu_u[1+\gamma(Q-\Delta)/\Delta]$, which falls by a fraction $\gamma$ from the upper minimum to the lower. The product $\chi_l\chi_u$ is centred midway, so the zero-phonon amplitude gains a factor $1-\gamma/2$. The total strength is the mean of $\mu^2$ in $|0_u\rangle$, where $\langle(Q-\Delta)^2\rangle=\ell^2/2$. Hence
\begin{equation}
\frac{W_0(\gamma)}{W_0(0)}
=\frac{(1-\gamma/2)^2}{1+\gamma^2/(4S)} .
\end{equation}
For $\gamma=0.10$ the factor is 0.90. If the dipole vanishes near the midpoint, the correction is no longer small and Eq.~(\ref{main}) fails. It also does not cover degenerate electronic states mixed by the vibration, for which the product form assumed at the start is lost. The hole of the neutral carbon acceptor occupies a $p$-like orbital from a nearly threefold set, so this condition must be examined for that centre, and the equal motion of four neighbours serves only to illustrate the size of $\Delta$.
